# Recovering a barrier distribution from the logarithmic time derivative of threshold shift: test program

```python
"""
Result under test: sites with barrier E convert at rate NU*exp(-E/kT). If g(E)
is the threshold shift per unit barrier energy (V/eV), and
E_star = kT*ln(NU*t), then at fixed temperature
    D = d(shift)/d(E_star) = integral of g(E_star + kT*x) * w(x) dx,
    w(x) = exp(-x - exp(-x)).
Hence D(E_star) = g(E_star + gamma*kT) + O(kT^2), gamma = Euler's constant.
Energies are in eV, times in s, shifts in V, temperatures in K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw, zeta

K_B = const.k / const.e
GAMMA = np.euler_gamma
NU = 1.0e7
CENTRE, SIGMA, TOTAL = 0.75, 0.10, 4.0
OVERDRIVE, OXIDE_NM, EPS_OXIDE = 20.0, 100.0, 3.9
T_STRESS = 360.0
KT = K_B * T_STRESS
STEP = 0.0005
BARRIERS = np.arange(0.0, 2.0 + STEP / 2, STEP)


def normal(energy, mean, width):
    z = (energy - mean) / width
    return np.exp(-z**2 / 2) / (width * np.sqrt(2 * np.pi))


def g_example(energy):
    return TOTAL * normal(energy, CENTRE, SIGMA)


def g_two_peaks(energy):
    return 0.7 * normal(energy, 0.70, 0.09) + 0.3 * normal(energy, 0.92, 0.07)


def shift(time, kT, g, optical_rate=0.0):
    """Threshold shift summed over all sites, straight from the kinetics."""
    rate = NU * np.exp(-BARRIERS / kT) + optical_rate
    converted = -np.expm1(-np.asarray(time)[..., None] * rate)
    return converted @ g(BARRIERS) * STEP


def apparent(e_star, kT, g, optical_rate=0.0):
    """Numerical derivative of the shift with respect to kT*ln(NU*t)."""
    h = 0.02
    time = np.exp(np.asarray(e_star) / kT) / NU

    def f(m):
        return shift(time * np.exp(m * h), kT, g, optical_rate)
    return (8 * (f(1) - f(-1)) - f(2) + f(-2)) / (12 * h * kT)


def curvature(e_star, kT, g):
    h = 0.25 * kT
    return (apparent(e_star + h, kT, g) - 2 * apparent(e_star, kT, g)
            + apparent(e_star - h, kT, g)) / h**2


def recovered(barrier, kT, g):
    """Barrier density recovered with shift and curvature corrections."""
    e_star = barrier - GAMMA * kT
    return (apparent(e_star, kT, g)
            - np.pi**2 / 12 * kT**2 * curvature(e_star, kT, g))


def kernel(x):
    return np.exp(-x - np.exp(-x))


# Exact convolution, on an asymmetric two-peaked distribution.
for e_star in (0.60, 0.75, 0.88):
    direct = apparent(e_star, KT, g_two_peaks)
    folded = quad(lambda x: g_two_peaks(e_star + KT * x) * kernel(x),
                  -6, 40, epsabs=1e-11, limit=300)[0]
    assert abs(direct - folded) < 1e-6

# Moments of the kernel.
mean = quad(lambda x: x * kernel(x), -6, 60, limit=300)[0]
var = quad(lambda x: (x - mean)**2 * kernel(x), -6, 60, limit=300)[0]
third = quad(lambda x: (x - mean)**3 * kernel(x), -6, 60, limit=300)[0]
assert abs(mean - GAMMA) < 1e-7
assert abs(var - np.pi**2 / 6) < 1e-7
assert abs(third - 2 * zeta(3)) < 1e-6


# Width of the peak given by one single barrier.
def single_slope(y):
    h = 1e-4
    return (np.exp(-np.exp(y - h)) - np.exp(-np.exp(y + h))) / (2 * h)


half = single_slope(0.0) / 2
width_num = (brentq(lambda y: single_slope(y) - half, 0, 3)
             - brentq(lambda y: single_slope(y) - half, -5, 0))
arg = -1 / (2 * np.e)
width = np.log((lambertw(arg, -1) / lambertw(arg, 0)).real)
assert abs(width_num - width) < 1e-6

# Orders of the errors of the three readings, from halving kT.
E_TEST = 0.80
errors = []
for kT in (0.003, 0.0015):
    truth = g_two_peaks(E_TEST)
    errors.append([apparent(E_TEST, kT, g_two_peaks) - truth,
                   apparent(E_TEST - GAMMA * kT, kT, g_two_peaks) - truth,
                   recovered(E_TEST, kT, g_two_peaks) - truth])
orders = np.log2(np.abs(np.array(errors[0]) / np.array(errors[1])))
assert np.all(np.abs(orders - [1, 2, 3]) < 0.12)

# Error bound for the shifted reading; max|g''| is at the Gaussian's centre.
scan = np.linspace(0.40, 1.10, 141)
shifted_error = np.max(np.abs(apparent(scan, KT, g_example)
                              - g_example(scan + GAMMA * KT)))
bound = np.pi**2 / 12 * KT**2 * g_example(CENTRE) / SIGMA**2
assert shifted_error <= bound

# Moments of the complete peak, without and with a spread of NU.
axis = np.arange(0.10, 1.50, 0.005)


def peak_moments(curve):
    area = curve.sum()
    m = (axis * curve).sum() / area
    return area * 0.005, m, ((axis - m)**2 * curve).sum() / area


area, d_mean, d_var = peak_moments(apparent(axis, KT, g_example))
assert abs(area - TOTAL) < 1e-4
assert abs(d_mean - (CENTRE - GAMMA * KT)) < 1e-5
assert abs(d_var - (SIGMA**2 + np.pi**2 / 6 * KT**2)) < 1e-5
SPREAD_DECADES = 0.5
ln_spread = SPREAD_DECADES * np.log(10)
nodes, weights = np.polynomial.hermite_e.hermegauss(11)
weights = weights / weights.sum()
smeared = sum(w * apparent(axis + KT * ln_spread * z, KT, g_example)
              for z, w in zip(nodes, weights))
spread_var = peak_moments(smeared)[2]
assert abs(spread_var - d_var - (KT * ln_spread)**2) < 1e-5

# Damping of a ripple in the barrier distribution.
damping = {}
for period in (0.20, 0.10):
    q = 2 * np.pi / period
    points = 0.9 + period * np.arange(16) / 16
    curve = apparent(points, KT, lambda e: 1 + np.cos(q * e))
    amplitude = 2 * abs(np.mean(curve * np.exp(-1j * q * points)))
    s = q * KT
    damping[period] = np.sqrt(np.pi * s / np.sinh(np.pi * s))
    assert abs(amplitude - damping[period]) < 1e-5

# Attempt frequency from half-conversion times at two temperatures.
T_PAIR = np.array([330.0, 390.0])
kT_pair = K_B * T_PAIR
ln_half = np.array([brentq(lambda u: shift(np.exp(u), kT, g_example)
                           - TOTAL / 2, 0, 20) for kT in kT_pair])
products = kT_pair * (ln_half + GAMMA)
ln_nu = (products[0] - products[1]) / (kT_pair[1] - kT_pair[0])
assert abs(ln_nu - np.log(NU)) < 0.2  # skewness of the kernel is left out
WRONG = 100.0
trial = kT_pair * (np.log(WRONG * NU) + ln_half + GAMMA)
split = trial[1] - trial[0]
split_formula = K_B * (T_PAIR[1] - T_PAIR[0]) * np.log(WRONG)
assert abs(split - split_formula) < 1e-3  # same skewness allowance

# One difference quotient over a decade of time.
decade = KT * np.log(10)
middle = KT * np.log(NU * 10**3.5)
secant = (shift(1e4, KT, g_example) - shift(1e3, KT, g_example)) / decade
d_middle = apparent(middle, KT, g_example)
secant_formula = d_middle + decade**2 / 24 * curvature(middle, KT, g_example)
assert abs(secant - secant_formula) < 0.02

# Neglected: all rates fall with the remaining overdrive.
ln_tau = np.linspace(np.log(1e-6), np.log(1e8), 1501)
tau = np.exp(ln_tau)
v_tau = shift(tau, KT, g_example)
integrand = tau / (1 - v_tau / OVERDRIVE)
pieces = (integrand[1:] + integrand[:-1]) / 2 * np.diff(ln_tau)
ln_t = np.log(tau[0] + np.concatenate(([0.0], np.cumsum(pieces))))
sites = np.arange(0.30, 1.30, 0.01)
site_rate = NU * np.exp(-sites / KT)
site_shift = g_example(sites) * 0.01


def coupled(u, left):
    factor = 1 - site_shift @ (1 - left) / OVERDRIVE
    return -site_rate * np.exp(u) * left * factor


run = solve_ivp(coupled, (np.log(1e-6), np.log(1e5)),
                np.exp(-site_rate * 1e-6), method="BDF", rtol=1e-6, atol=1e-9)
assert run.success
v_coupled = site_shift @ (1 - run.y[:, -1])
assert abs(v_coupled - np.interp(np.log(1e5), ln_t, v_tau)) < 2e-3
feedback_height = (np.max(np.gradient(v_tau, ln_t))
                   / np.max(np.gradient(v_tau, ln_tau)) - 1)
feedback_energy = KT * (np.interp(TOTAL / 2, v_tau, ln_t)
                        - np.interp(TOTAL / 2, v_tau, ln_tau))

# Neglected: reverse conversion from a final state lower by DROP.
DROP = 0.10
final_fraction = 1 / (1 + np.exp(-DROP / KT))
k_f, t_f = 1e-3, 700.0
k_b = k_f * np.exp(-DROP / KT)
two_state = expm(np.array([[-k_f, k_b], [k_f, -k_b]]) * t_f)[1, 0]
assert abs(two_state - final_fraction
           * (1 - np.exp(-k_f * t_f / final_fraction))) < 1e-10

# Neglected: stray light as a parallel rate that ignores the barrier.
LIGHT, T_END = 1e-6, 1e5
e_end = KT * np.log(NU * T_END)
d_dark = apparent(e_end, KT, g_example)
d_light = apparent(e_end, KT, g_example, LIGHT)
remaining = TOTAL - shift(T_END, KT, g_example)
light_formula = np.exp(-LIGHT * T_END) * (d_dark
                                          + LIGHT * T_END / KT * remaining)
assert abs(d_light - light_formula) < 1e-5

# Neglected: field, degeneracy, tunnelling, temperature error.
field = OVERDRIVE / (OXIDE_NM * 1e-7) / 1e6
BREAKDOWN, JUMP_NM, MASS, VIBRATION = 10.0, 0.1, 0.34, 1e13
lowering = field * 1e6 * JUMP_NM * 1e-7
capacitance = EPS_OXIDE * const.epsilon_0 / (OXIDE_NM * 1e-9)
carriers = capacitance * OVERDRIVE / const.e
site_density = capacitance * TOTAL / const.e
states_kT = MASS * const.m_e / (np.pi * const.hbar**2) * const.k * T_STRESS


def fermi(n):
    return KT * np.log(np.expm1(n / states_kT))


v_end = shift(T_END, KT, g_example)
fermi_fall = fermi(carriers) - fermi(carriers * (1 - v_end / OVERDRIVE))
tunnel_gain = (const.h * VIBRATION / (const.k * T_STRESS))**2 / 24
tunnel_energy = KT * np.log1p(tunnel_gain)
kelvin_error = K_B * np.log(NU * 1e3)

# Worked example.
best = minimize_scalar(lambda e: -apparent(e, KT, g_example),
                       bounds=(0.6, 0.9), method="bounded",
                       options={"xatol": 1e-7})
times = 10.0 ** np.arange(1, 6)
e_table = KT * np.log(NU * times)
e_site = e_table + GAMMA * KT
d_table = apparent(e_table, KT, g_example)
r_table = recovered(e_site, KT, g_example)
assert np.max(np.abs(r_table - g_example(e_site))) < 0.025 * g_example(CENTRE)

print(f"attempt frequency {NU:.1e} 1/s; stress temperature {T_STRESS:.0f} K")
print(f"barriers: centre {CENTRE:.2f} eV, std dev {SIGMA:.2f} eV")
print(f"full shift {TOTAL:.1f} V; overdrive {OVERDRIVE:.0f} V; "
      f"oxide {OXIDE_NM:.0f} nm, permittivity {EPS_OXIDE}")
print(f"kT {KT:.5f} eV; gamma*kT {GAMMA*KT:.5f} eV; "
      f"kT*ln10 {decade:.5f} eV")
print(f"kernel: mean {mean:.4f}, variance {var:.4f}, third {third:.4f}")
print(f"single-barrier full width {width:.4f} kT = {width*KT:.4f} eV")
print("error orders (bare, shifted, corrected):", np.round(orders, 3))
print("t(s)  E*(eV)  shift(V)  D  g(E*)  E*+gamma*kT(eV)  g there  "
      "recovered g  (D, g in V/eV)")
for row in zip(times, e_table, shift(times, KT, g_example), d_table,
               g_example(e_table), e_site, g_example(e_site), r_table):
    print("{:.0e} {:.4f} {:.4f} {:.3f} {:.3f} {:.4f} {:.3f} {:.3f}"
          .format(*row))
print(f"peak of D: {-best.fun:.3f} V/eV at E* {best.x:.4f} eV, "
      f"time {np.exp(best.x/KT)/NU:.0f} s")
print(f"peak of g: {g_example(CENTRE):.3f} V/eV")
print(f"largest shifted-reading error {shifted_error:.3f} V/eV; "
      f"bound {bound:.3f} V/eV")
print(f"complete peak D: mean {d_mean:.4f} eV, std {np.sqrt(d_var):.4f} eV")
print(f"after correction: mean {d_mean+GAMMA*KT:.4f} eV, "
      f"std {np.sqrt(d_var-np.pi**2/6*KT**2):.4f} eV")
for period, value in damping.items():
    print(f"ripple of period {period:.2f} eV keeps fraction {value:.4f}")
print(f"secant 1e3 to 1e4 s: {secant:.3f} V/eV; D at middle "
      f"(E* {middle:.4f} eV): {d_middle:.3f}; formula {secant_formula:.3f}")
for temp, value in zip(T_PAIR, ln_half):
    print(f"half-conversion time at {temp:.0f} K: {np.exp(value):.1f} s")
print(f"attempt frequency recovered: {np.exp(ln_nu):.3e} 1/s")
print(f"trial frequency {WRONG:.0f} times too high: curves split by "
      f"{split:.4f} eV; formula {split_formula:.4f} eV")
print("NEGLECTED EFFECTS")
print(f"overdrive loss: peak height {100*feedback_height:.2f} %, "
      f"half-conversion energy {1000*feedback_energy:.2f} meV")
print(f"reverse conversion, final state {DROP:.2f} eV lower: height "
      f"{100*(final_fraction-1):.2f} %, curve moves "
      f"{1000*KT*np.log(final_fraction):.2f} meV")
print(f"frequency spread {SPREAD_DECADES} decade (std): std of D "
      f"{np.sqrt(spread_var):.4f} eV")
print(f"stray light {LIGHT:.0e} 1/s at {T_END:.0e} s: D {d_dark:.3f} "
      f"becomes {d_light:.3f} V/eV")
print(f"gate field {field:.2f} MV/cm; rough breakdown {BREAKDOWN:.0f} MV/cm")
print(f"field lowering over {JUMP_NM} nm, unit charge: {lowering:.3f} eV")
print(f"channel carriers {carriers/1e4:.2e} 1/cm2; "
      f"sites {site_density/1e4:.2e} 1/cm2")
print(f"2D band states within kT (mass {MASS}): {states_kT/1e4:.2e} 1/cm2")
print(f"Fermi level fall by {T_END:.0e} s: {1000*fermi_fall:.2f} meV")
print(f"tunnelling at {VIBRATION:.0e} Hz: rate +{100*tunnel_gain:.1f} %, "
      f"energy {1000*tunnel_energy:.2f} meV")
print(f"temperature error at 1e3 s: {1000*kelvin_error:.2f} meV per K")
print("all tests passed")
```

Printed output:

```
attempt frequency 1.0e+07 1/s; stress temperature 360 K
barriers: centre 0.75 eV, std dev 0.10 eV
full shift 4.0 V; overdrive 20 V; oxide 100 nm, permittivity 3.9
kT 0.03102 eV; gamma*kT 0.01791 eV; kT*ln10 0.07143 eV
kernel: mean 0.5772, variance 1.6449, third 2.4041
single-barrier full width 2.4464 kT = 0.0759 eV
error orders (bare, shifted, corrected): [0.92  2.016 3.011]
t(s)  E*(eV)  shift(V)  D  g(E*)  E*+gamma*kT(eV)  g there  recovered g  (D, g in V/eV)
1e+01 0.5715 0.2752 4.775 3.241 0.5894 4.392 4.365
1e+02 0.6429 0.8077 10.338 8.991 0.6608 10.719 10.514
1e+03 0.7143 1.7231 14.624 14.973 0.7322 15.708 15.593
1e+04 0.7857 2.7571 13.278 14.970 0.8037 13.818 14.002
1e+05 0.8572 3.5143 7.643 8.985 0.8751 7.298 7.467
peak of D: 14.894 V/eV at E* 0.7348 eV, time 1933 s
peak of g: 15.958 V/eV
largest shifted-reading error 1.089 V/eV; bound 1.263 V/eV
complete peak D: mean 0.7321 eV, std 0.1076 eV
after correction: mean 0.7500 eV, std 0.1000 eV
ripple of period 0.20 eV keeps fraction 0.5359
ripple of period 0.10 eV keeps fraction 0.1638
secant 1e3 to 1e4 s: 14.475 V/eV; D at middle (E* 0.7500 eV): 14.742; formula 14.471
half-conversion time at 330 K: 16397.6 s
half-conversion time at 390 K: 285.9 s
attempt frequency recovered: 9.240e+06 1/s
trial frequency 100 times too high: curves split by 0.0242 eV; formula 0.0238 eV
NEGLECTED EFFECTS
overdrive loss: peak height -2.30 %, half-conversion energy 2.55 meV
reverse conversion, final state 0.10 eV lower: height -3.83 %, curve moves -1.21 meV
frequency spread 0.5 decade (std): std of D 0.1134 eV
stray light 1e-06 1/s at 1e+05 s: D 7.643 becomes 8.332 V/eV
gate field 2.00 MV/cm; rough breakdown 10 MV/cm
field lowering over 0.1 nm, unit charge: 0.020 eV
channel carriers 4.31e+12 1/cm2; sites 8.62e+11 1/cm2
2D band states within kT (mass 0.34): 4.41e+12 1/cm2
Fermi level fall by 1e+05 s: 9.05 meV
tunnelling at 1e+13 Hz: rate +7.4 %, energy 2.22 meV
temperature error at 1e3 s: 1.98 meV per K
all tests passed
```
